**Injected electrons needed to simulate thermionic flow over a 0.4 eV barrier**

Unweighted forward simulation of one-way ballistic flow needs N = (1 − p)/(p ε²) injected electrons, where p = exp(−V0/kT) is the passing probability, V0 the barrier height, kT the thermal energy and ε the relative standard deviation of the current. For 0.4 eV, 300 K and one percent, the output gives N = 5.2e10, of which about 10,000 pass. The program asserts that p agrees with a flux integral, and with trajectories in a tilted, nonparabolic band over a lower barrier to within 2 percent. It also asserts that 800 sampled runs over a lower barrier scatter as predicted to within 10 percent; the output shows 0.0504 against 0.0500. Further assertions compare the volume-sampling moments and the degeneracy factor with direct integrals, and the Numerov transmission with Airy-function matching at five energies. The scattering method, which starts electrons at the barrier top, is compared with direct forward simulation over a low barrier and must agree within 5 percent. For a triangular barrier between flat-band contacts, with rough parameters of a GaAs planar-doped barrier diode, the factors on p are 1.06 for degeneracy, 1.28 for quantum transmission in a parabolic band and 0.95 for scattering, if each collision fully thermalizes the electron. Together they lower N to about 4.1e10 in this model.

## Program and output

```python
# Result under test: unweighted forward simulation of one-way ballistic
# thermionic flow needs N = (1-p)/(p eps^2) injected electrons, p = exp(-eta),
# eta = V0/kT, for relative standard deviation eps of the current.
# V0: barrier above the contact band edge; kT: thermal energy.
# Injection is flux-weighted, classical and nondegenerate.
# Example: triangular barrier, regime of a GaAs planar-doped barrier diode.
# Corrections sized: degeneracy, tunnelling/reflection, scattering,
# temperature, barrier error and upper valleys.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import airy, erfc

rng = np.random.default_rng(12345)

# ---------- inputs (rough values for the named regime) ----------
V0, temp, eps = 0.4, 300.0, 0.01           # eV, K, relative error
left_arm, right_arm = 50.0, 200.0          # nm
mass, mobility = 0.067, 6000.0             # electron masses, cm2/Vs
doping = 1e17                              # cm^-3
valley_gap, valley_mass = 0.29, 0.56       # eV, density-of-states mass
rate = 1e6                                 # assumed trajectories per second

kB = sc.k / sc.e                           # eV/K
kT = kB * temp
eta = V0 / kT


def needed(height, temperature, error):
    p = np.exp(-height / (kB * temperature))
    return (1 - p) / (p * error**2)


p_pass = np.exp(-eta)
N_main = needed(V0, temp, eps)

# ---------- passing probability from the flux integral ----------
b = np.sqrt(2 * eta)                       # threshold speed / thermal speed
flux_over = quad(lambda v: v * np.exp(-v * v / 2), b, b + 8, epsabs=0)[0]
flux_all = quad(lambda v: v * np.exp(-v * v / 2), 0, 12)[0]
assert abs(flux_over / flux_all / p_pass - 1) < 1e-6
assert 4.5e10 < N_main < 5.5e10


# ---------- trajectories in a tilted, nonparabolic band ----------
def trajectory_fraction(height, wxx, wxy, wyy, alpha):
    """Flux fraction passing height*sech(x)^2; energies in kT."""
    kx, ky = np.meshgrid(np.linspace(-10, 10, 801), np.linspace(-10, 10, 65))
    kx, ky = kx.ravel(), ky.ravel()

    def root(kx, ky):
        gamma = 0.5 * (wxx * kx**2 + 2 * wxy * kx * ky + wyy * ky**2)
        return np.sqrt(1 + 4 * alpha * gamma)

    r = root(kx, ky)
    vx = (wxx * kx + wxy * ky) / r
    weight = vx * np.exp(-(r - 1) / (2 * alpha))
    use = vx > 0
    kx, ky, weight = kx[use], ky[use], weight[use]
    x = np.full(kx.size, -5.0)
    dt = 0.03
    for _ in range(800):
        x += 0.5 * dt * (wxx * kx + wxy * ky) / root(kx, ky)
        kx += dt * 2 * height * np.tanh(x) / np.cosh(x)**2
        x += 0.5 * dt * (wxx * kx + wxy * ky) / root(kx, ky)
    return weight[x > 0].sum() / weight.sum()


traj = trajectory_fraction(2.0, 1.0, 0.4, 0.8, 0.1)
assert abs(traj / np.exp(-2.0) - 1) < 0.02     # finite grid of wavevectors

# ---------- scatter of repeated sampled experiments ----------
test_eta, test_eps, repeats = 4.0, 0.05, 800
test_N = int(round((np.exp(test_eta) - 1) / test_eps**2))
counts = np.array([np.count_nonzero(rng.rayleigh(size=test_N)**2 / 2 > test_eta)
                   for _ in range(repeats)])
test_spread = counts.std(ddof=1) / counts.mean()
assert abs(test_spread / test_eps - 1) < 0.10  # four sampling deviations
assert abs(counts.mean() / test_N / np.exp(-test_eta) - 1) < 0.01

# ---------- volume sampling with velocity weights ----------
half_normal = np.sqrt(2 / np.pi)
m1 = quad(lambda v: half_normal * v * np.exp(-v * v / 2), b, b + 8, epsabs=0)[0]
m2 = quad(lambda v: half_normal * v**2 * np.exp(-v * v / 2),
          b, b + 8, epsabs=0)[0]
second_ratio = np.sqrt(np.pi / 2) * np.exp(2 * eta) * (
    b * np.exp(-eta) + np.sqrt(np.pi / 2) * erfc(b / np.sqrt(2)))
assert abs(m2 / m1**2 / second_ratio - 1) < 1e-6
N_volume = (second_ratio - 1) / eps**2
p_unweighted = erfc(np.sqrt(eta))
m0 = quad(lambda v: half_normal * np.exp(-v * v / 2), b, b + 8, epsabs=0)[0]
assert abs(m0 / p_unweighted - 1) < 1e-6

# ---------- degeneracy of the contact ----------
Nc = 2 * (mass * sc.m_e * sc.k * temp / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
z = brentq(lambda s: float(mp.re(-mp.polylog(1.5, -mp.exp(s)))) - doping / Nc,
           -8.0, -0.1)
li_top = float(mp.re(mp.polylog(2, -mp.exp(z - eta))))
li_all = float(mp.re(mp.polylog(2, -mp.exp(z))))
factor_deg = li_top / li_all / p_pass
energy = np.linspace(0, 40, 801)


def fermi_flux(threshold):
    total = threshold + energy[:, None] + energy[None, :]
    occupation = 1 / (1 + np.exp(total - z))
    return simpson(simpson(occupation, x=energy, axis=1), x=energy)


assert abs(fermi_flux(eta) / fermi_flux(0.0) / p_pass / factor_deg - 1) < 1e-4

# ---------- tunnelling and reflection: Schroedinger equation ----------
c = 2 * mass * sc.m_e * sc.e / sc.hbar**2 * 1e-18      # 1/(eV nm^2)


def transmission(E, h=0.05):
    """Numerov integration from the right contact to the left one."""
    steps = int(round((left_arm + right_arm) / h)) + 3
    x = right_arm + h - h * np.arange(steps)
    V = V0 * np.maximum(0, np.minimum(1 + x / left_arm, 1 - x / right_arm))
    k = np.sqrt(c * E)
    old, now = np.exp(1j * k * h), np.ones(E.size, complex)
    for n in range(1, steps - 1):
        g0, g1, g2 = (c * (V[j] - E) * h * h / 12 for j in (n - 1, n, n + 1))
        new = (2 * (1 + 5 * g1) * now - (1 - g0) * old) / (1 - g2)
        old, now = now, new
    incoming = (old * np.exp(1j * k * h) - now) / (2j * np.sin(k * h))
    return 1 / np.abs(incoming)**2


def transmission_airy(E):
    """Matching of Airy functions on the two linear arms."""
    k = np.sqrt(c * E)

    def basis(V, slope):
        q = (c * abs(slope))**(1 / 3)
        ai, aip, bi, bip = airy(c * (V - E) / q**2)
        s = np.sign(slope) * q
        return np.array([[ai, bi], [s * aip, s * bip]])

    down, up = -V0 / right_arm, V0 / left_arm
    y = np.array([1, 1j * k])
    y = basis(V0, down) @ np.linalg.solve(basis(0.0, down), y)
    y = basis(0.0, up) @ np.linalg.solve(basis(V0, up), y)
    return 1 / abs((y[0] + y[1] / (1j * k)) / 2)**2


E_test = np.array([0.35, 0.38, 0.40, 0.42, 0.50])
T_num = transmission(E_test)
T_airy = np.array([transmission_airy(E) for E in E_test])
assert np.max(np.abs(T_num / T_airy - 1)) < 2e-3

E_grid = np.linspace(0.1, 0.9, 1601)
top = int(np.argmin(np.abs(E_grid - V0)))
T_grid = transmission(E_grid)
boltz = np.exp(-(E_grid - V0) / kT) / kT
gain = simpson((T_grid * boltz)[:top + 1], x=E_grid[:top + 1])
loss = simpson(((1 - T_grid) * boltz)[top:], x=E_grid[top:])
factor_qm = 1 + gain - loss


# ---------- scattering: constant rate, full thermalization ----------
def exits_right(x, v, height, ratio, tau, dt=0.04):
    """Lengths in left-arm drop of kT, speeds in sqrt(kT/m)."""
    hit_prob, right = 1 - np.exp(-dt / tau), 0
    while x.size:
        x = x + 0.5 * dt * v
        v = v + dt * np.where(x < 0, -1.0, 1 / ratio)
        x = x + 0.5 * dt * v
        hit = rng.random(x.size) < hit_prob
        v[hit] = rng.standard_normal(np.count_nonzero(hit))
        right += np.count_nonzero(x > height * ratio)
        keep = (x > -height) & (x < height * ratio)
        x, v = x[keep], v[keep]
    return right


def kappa_from_top(height, ratio, tau, n):
    forward = exits_right(np.zeros(n), rng.rayleigh(size=n), height, ratio, tau)
    back = exits_right(np.zeros(n), -rng.rayleigh(size=n), height, ratio, tau)
    f, r = forward / n, back / n
    return f - r, np.sqrt((f * (1 - f) + r * (1 - r)) / n)


arm_ratio = right_arm / left_arm
n_low = 100000
direct = exits_right(np.full(n_low, -2.0), rng.rayleigh(size=n_low),
                     2.0, arm_ratio, 3.0) / n_low
kappa_low, _ = kappa_from_top(2.0, arm_ratio, 3.0, 50000)
# sampling error of about one percent, plus the finite time step
assert abs(direct / (kappa_low * np.exp(-2.0)) - 1) < 0.05
assert kappa_low < 0.97                       # scattering matters in this test

v_th = np.sqrt(sc.k * temp / (mass * sc.m_e))                 # m/s
tau_s = mobility * 1e-4 * mass * sc.m_e / sc.e                # s
drop_left, drop_right = left_arm / eta, right_arm / eta       # nm per kT
path = v_th * tau_s * 1e9                                     # nm
kappa, kappa_err = kappa_from_top(eta, arm_ratio, path / drop_left, 40000)
assert 0.8 < kappa < 1.0

valley_share = (valley_mass / mass)**1.5 * np.exp(-valley_gap / kT)
product = factor_deg * factor_qm * kappa
N_corrected = (1 - p_pass * product) / (p_pass * product * eps**2)

# ---------- printed numbers ----------
print(f"Barrier {V0:.2f} eV, temperature {temp:.0f} K, target error {eps:.2%}")
print(f"Thermal energy kT = {kT:.6f} eV; eta = V0/kT = {eta:.4f}")
print(f"Passing probability p = {p_pass:.4e}; 1/p = {1/p_pass:.4e}")
print(f"Injected electrons needed N = {N_main:.3e}")
print(f"Expected number passing N p = {N_main*p_pass:.1f}")
print(f"Time at {rate:.0e} trajectories/s = {N_main/rate/3600:.2f} h")
print(f"N for 1 percent at 95 percent confidence = {1.96**2*N_main:.3e}")
for height in (0.2, 0.3, 0.5):
    print(f"N at barrier {height:.1f} eV, 300 K = {needed(height,temp,eps):.3e}")
for t_use in (77.0, 250.0, 350.0, 400.0):
    print(f"N at 0.4 eV, {t_use:.0f} K = {needed(V0,t_use,eps):.3e}")
print(f"Factor on N per 0.1 eV of barrier = {np.exp(0.1/kT):.2f}")
print(f"Factor on N per 0.01 eV of barrier = {np.exp(0.01/kT):.3f}")
print("TESTS")
print(f"Tilted nonparabolic band, eta=2: passing fraction {traj:.5f}")
print(f"  against exp(-2) = {np.exp(-2.0):.5f}")
print(f"Sampled runs, eta={test_eta:.0f}: {repeats} runs of {test_N} electrons")
print(f"  relative spread {test_spread:.4f}, predicted {test_eps:.4f}")
print(f"Scattering, eta=2: direct forward fraction {direct:.5f}")
print(f"  from starts at the top {kappa_low*np.exp(-2.0):.5f}")
print(f"  kappa in this test = {kappa_low:.4f}")
print("INJECTION FROM THE VOLUME MAXWELLIAN")
print(f"N with velocity weights = {N_volume:.3e}, ratio {N_volume/N_main:.3f}")
print(f"Unweighted passing probability = {p_unweighted:.3e} (wrong)")
print(f"  ratio to the right p = {p_unweighted/p_pass:.4f}")
print("NEGLECTED EFFECTS, rough GaAs planar-doped barrier diode")
print(f"Arms {left_arm:.0f} and {right_arm:.0f} nm; mass {mass:.3f} m_e")
print(f"Fields {V0/left_arm*1e4:.0f} and {V0/right_arm*1e4:.0f} kV/cm")
print(f"Doping {doping:.1e} cm^-3; band density Nc = {Nc:.3e} cm^-3")
print(f"Reduced Fermi level z = {z:.4f}")
print(f"Degeneracy: factor on p = {factor_deg:.4f}")
for E, t1, t2 in zip(E_test[1:4], T_num[1:4], T_airy[1:4]):
    print(f"T({E:.2f} eV): Numerov {t1:.5f}, Airy {t2:.5f}")
print(f"Tunnelling gain {gain:.4f}, reflection loss {loss:.4f} (units of p)")
print(f"Quantum factor on p = {factor_qm:.4f}")
print(f"Mobility {mobility:.0f} cm2/Vs: scattering time {tau_s*1e12:.4f} ps")
print(f"Thermal speed sqrt(kT/m) = {v_th*100:.3e} cm/s; path {path:.1f} nm")
print(f"Width of top kT: {drop_left:.2f} nm left, {drop_right:.2f} nm right")
print(f"Scattering factor kappa = {kappa:.4f} +/- {kappa_err:.4f}")
print(f"Upper valleys {valley_gap:.2f} eV up, mass {valley_mass:.2f} m_e:")
print(f"  density relative to lowest valley = {valley_share:.2e}")
print(f"Product of three factors on p = {product:.3f}")
print(f"N with these corrections = {N_corrected:.2e}")
print("PASS")
```

Running it gives:

```
Barrier 0.40 eV, temperature 300 K, target error 1.00%
Thermal energy kT = 0.025852 eV; eta = V0/kT = 15.4727
Passing probability p = 1.9068e-07; 1/p = 5.2445e+06
Injected electrons needed N = 5.245e+10
Expected number passing N p = 10000.0
Time at 1e+06 trajectories/s = 14.57 h
N for 1 percent at 95 percent confidence = 2.015e+11
N at barrier 0.2 eV, 300 K = 2.289e+07
N at barrier 0.3 eV, 300 K = 1.096e+09
N at barrier 0.5 eV, 300 K = 2.510e+12
N at 0.4 eV, 77 K = 1.516e+30
N at 0.4 eV, 250 K = 1.158e+12
N at 0.4 eV, 350 K = 5.751e+09
N at 0.4 eV, 400 K = 1.096e+09
Factor on N per 0.1 eV of barrier = 47.85
Factor on N per 0.01 eV of barrier = 1.472
TESTS
Tilted nonparabolic band, eta=2: passing fraction 0.13596
  against exp(-2) = 0.13534
Sampled runs, eta=4: 800 runs of 21439 electrons
  relative spread 0.0504, predicted 0.0500
Scattering, eta=2: direct forward fraction 0.10084
  from starts at the top 0.10058
  kappa in this test = 0.7432
INJECTION FROM THE VOLUME MAXWELLIAN
N with velocity weights = 3.771e+11, ratio 7.191
Unweighted passing probability = 2.654e-08 (wrong)
  ratio to the right p = 0.1392
NEGLECTED EFFECTS, rough GaAs planar-doped barrier diode
Arms 50 and 200 nm; mass 0.067 m_e
Fields 80 and 20 kV/cm
Doping 1.0e+17 cm^-3; band density Nc = 4.352e+17 cm^-3
Reduced Fermi level z = -1.3896
Degeneracy: factor on p = 1.0596
T(0.38 eV): Numerov 0.04856, Airy 0.04856
T(0.40 eV): Numerov 0.71297, Airy 0.71298
T(0.42 eV): Numerov 0.95919, Airy 0.95919
Tunnelling gain 0.3594, reflection loss 0.0797 (units of p)
Quantum factor on p = 1.2797
Mobility 6000 cm2/Vs: scattering time 0.2286 ps
Thermal speed sqrt(kT/m) = 2.605e+07 cm/s; path 59.5 nm
Width of top kT: 3.23 nm left, 12.93 nm right
Scattering factor kappa = 0.9529 +/- 0.0011
Upper valleys 0.29 eV up, mass 0.56 m_e:
  density relative to lowest valley = 3.25e-04
Product of three factors on p = 1.292
N with these corrections = 4.06e+10
PASS
```
